# Acid blur against 193 nm standing waves and its lateral cost: test program

```python
# Result under test: an isotropic Gaussian acid blur (rms sigma per axis)
# multiplies a sinusoid of period p by M = exp(-2 pi^2 sigma^2 / p^2).
# Depth fringes at normal incidence have period P = lambda/(2 n). The blur
# with M(P) = 0.1 leaves a lateral sinusoid of pitch p the fraction
# 0.1**((P/p)**2). Lengths are in nm, times in s.
# For two oblique beams that print pitch p, the depth period is P/cos(theta).
import numpy as np
from scipy.constants import k as k_boltzmann, e as e_charge, zero_Celsius
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.signal import find_peaks

wavelength, index, pitch, target = 193.0, 1.7, 80.0, 0.1
bake_time, bake_celsius = 60.0, 110.0
wavenumber = 2 * np.pi * index / wavelength


def retained(sigma, period):
    return np.exp(-2 * np.pi**2 * sigma**2 / period**2)


def blur_for(fraction, period):
    return period * np.sqrt(np.log(1 / fraction) / (2 * np.pi**2))


nodes, weights = np.polynomial.hermite.hermgauss(50)
weights = weights / np.sqrt(np.pi)


def averaged(profile, position, sigma):
    """Average of profile over Gaussian displacements, by quadrature."""
    return np.sum(weights * profile(position + np.sqrt(2) * sigma * nodes))


def intensity(x, z, sin_theta, reflection):
    """Two incident plane waves and their reflections, field along y."""
    kx = wavenumber * sin_theta
    kz = wavenumber * np.sqrt(1 - sin_theta**2)
    field = 0
    for side in (1, -1):
        field = field + np.exp(1j * (side * kx * x - kz * z))
        field = field + reflection * np.exp(1j * (side * kx * x + kz * z))
    return np.abs(field)**2


def measured_period(profile):
    t = np.arange(0, 600, 0.01)
    peaks = find_peaks(profile(t))[0]
    return (t[peaks[-1]] - t[peaks[0]]) / (len(peaks) - 1)


# Fringe period at normal incidence, measured on the summed waves
reflection = -0.3
fringe = wavelength / (2 * index)
assert abs(measured_period(
    lambda z: intensity(0.0, z, 0.0, reflection)) - fringe) < 0.01

# Blur found by root search on the numerical Gaussian average
sigma = blur_for(target, fringe)
sigma_search = brentq(lambda s: averaged(
    lambda z: np.cos(2 * np.pi * z / fringe), 0.0, s) - target, 5, 40)
assert abs(sigma_search - sigma) < 1e-6
lateral = target**((fringe / pitch)**2)
lateral_average = averaged(
    lambda x: np.cos(2 * np.pi * x / pitch), 0.0, sigma_search)
assert abs(lateral_average - lateral) < 1e-8
assert abs(lateral - 0.31) < 0.005

# Absolute 10 percent modulation when the initial contrast is incomplete
contrast0 = 2 * abs(reflection) / (1 + reflection**2)
sigma_absolute = blur_for(target / contrast0, fringe)


def blurred_contrast(s):
    def profile(z):
        return intensity(0.0, z, 0.0, reflection)
    low = averaged(profile, 0.0, s)
    high = averaged(profile, fringe / 2, s)
    return (high - low) / (high + low)


assert abs(blurred_contrast(0.0) - contrast0) < 1e-10
assert abs(blurred_contrast(sigma_absolute) - target) < 1e-8

# Two-beam image of the lateral pitch: periods and two-dimensional blur
sin_theta = wavelength / (2 * index * pitch)
cos_theta = np.sqrt(1 - sin_theta**2)
depth_period = fringe / cos_theta
assert abs(measured_period(
    lambda x: intensity(x, 10.0, sin_theta, reflection)) - pitch) < 0.01
assert abs(measured_period(
    lambda z: intensity(0.0, z, sin_theta, reflection))
    - depth_period) < 0.01
xs = (pitch * np.arange(8) / 8)[:, None]
zs = (depth_period * np.arange(8) / 8)[None, :]
sharp = intensity(xs, zs, sin_theta, reflection)
shift = np.sqrt(2) * sigma * nodes
soft = np.einsum('i,j,abij->ab', weights, weights, intensity(
    xs[:, :, None, None] + shift[:, None],
    zs[:, :, None, None] + shift[None, :], sin_theta, reflection))


def harmonic_ratio(a, b):
    wave = (np.cos(2 * np.pi * a * xs / pitch)
            * np.cos(2 * np.pi * b * zs / depth_period))
    return np.mean(soft * wave) / np.mean(sharp * wave)


depth_retained = retained(sigma, depth_period)
mixed_retained = harmonic_ratio(1, 1)
assert abs(harmonic_ratio(1, 0) - lateral) < 1e-8
assert abs(harmonic_ratio(0, 1) - depth_retained) < 1e-8
assert abs(mixed_retained - target) < 1e-8
sigma_oblique = blur_for(target, depth_period)
lateral_oblique = retained(sigma_oblique, pitch)

# Diffusion in a film with no-flux faces, by finite differences
diffusivity = sigma**2 / (2 * bake_time)


def film_after_bake(thickness, cells):
    """Deviation from the film mean; intensity minimum at substrate z=0."""
    step = thickness / cells
    z = (np.arange(cells) + 0.5) * step
    start = -np.cos(2 * np.pi * z / fringe)
    lap = (np.diag(-2 * np.ones(cells)) + np.diag(np.ones(cells - 1), 1)
           + np.diag(np.ones(cells - 1), -1))
    lap[0, 0] = lap[-1, -1] = -1
    rates, modes = np.linalg.eigh(lap / step**2)
    end = modes @ (np.exp(diffusivity * bake_time * rates)
                   * (modes.T @ start))
    return end - end.mean(), np.ptp(end) / np.ptp(start)


fitting_film = 2 * fringe
fit_ratio = film_after_bake(fitting_film, 300)[1]
assert abs(fit_ratio - target) < 2e-4  # second-order mesh error
film = 100.0
coarse_ratio = film_after_bake(film, 200)[1]
film_profile, film_ratio = film_after_bake(film, 400)
mesh_shift = film_ratio - coarse_ratio
assert abs(mesh_shift) < 1e-3

# Time-integrated acid


def integrated(fraction):
    return (1 - fraction) / np.log(1 / fraction)


for period, fraction in ((fringe, target), (pitch, lateral)):
    numeric = quad(lambda s: averaged(
        lambda u: np.cos(2 * np.pi * u / period), 0.0,
        sigma * np.sqrt(s)), 0, 1)[0]
    assert abs(numeric - integrated(fraction)) < 1e-7

# Acid and base: reaction, loss and diffusion on one fringe period
points = 16
modes_k = 2 * np.pi * np.fft.fftfreq(points, fringe / points)
second = np.real(np.fft.ifft(
    -(modes_k**2)[:, None] * np.fft.fft(np.eye(points), axis=0), axis=0))


def acid_modulation(start_mod, base, neutralisation, loss):
    """Time in units of the bake, acid in units of its initial mean."""
    phase = 2 * np.pi * np.arange(points) / points
    start = np.concatenate([1 + start_mod * np.cos(phase),
                            base * np.ones(points)])

    def rate(_, y):
        acid, quencher = y[:points], y[points:]
        reaction = neutralisation * acid * quencher
        spread = diffusivity * bake_time
        return np.concatenate([
            spread * (second @ acid) - reaction - loss * acid,
            spread * (second @ quencher) - reaction])

    run = solve_ivp(rate, (0, 1), start, method='LSODA',
                    rtol=1e-8, atol=1e-11)
    assert run.success
    spectrum = np.fft.fft(run.y[:points, -1])
    return 2 * abs(spectrum[1]) / spectrum[0].real


start_mod, base = 0.3, 0.2
quenched = target * start_mod / (1 - base)
for speed in (60.0, 200.0):
    assert abs(acid_modulation(start_mod, base, speed, 0.0)
               - quenched) < 1e-5
assert abs(acid_modulation(start_mod, 0.0, 0.0, 1.0)
           - target * start_mod) < 1e-5

# Absorption and bake temperature
absorption = 1.5e-3
dose_drop = 1 - np.exp(-absorption * film)
activation = 1.0
kelvin = bake_celsius + zero_Celsius
growth = np.exp(activation * e_charge / k_boltzmann
                * (1 / kelvin - 1 / (kelvin + 1)))
hot_sigma = sigma * np.sqrt(growth)


def show(label, value, unit='', digits=4):
    print(f'{label}: {value:.{digits}f} {unit}'.rstrip())


show('Vacuum wavelength', wavelength, 'nm', 1)
show('Resist index', index, '', 2)
show('Lateral pitch', pitch, 'nm', 1)
show('Normal-incidence fringe period P', fringe, 'nm', 2)
show('Blur sigma, formula', sigma, 'nm', 2)
show('Blur sigma, root search', sigma_search, 'nm', 2)
show('Ratio sigma/P', sigma / fringe)
show('Squared ratio (P/pitch)^2', (fringe / pitch)**2)
show('Lateral fraction retained, formula', lateral)
show('Lateral fraction retained, quadrature', lateral_average)
show('Bake time', bake_time, 's', 0)
show('Acid diffusivity', diffusivity, 'nm^2/s', 3)
show('Two-beam sine of angle in resist', sin_theta)
show('Two-beam cosine of angle in resist', cos_theta)
show('Two-beam numerical aperture needed', index * sin_theta, '', 3)
show('On-axis numerical aperture, mask period = pitch', wavelength / pitch, '', 3)
show('Two-beam depth period', depth_period, 'nm', 2)
show('Two-beam depth fringe retained', depth_retained)
show('Two-beam mixed term retained', mixed_retained)
show('Blur for 0.1 of two-beam depth fringe', sigma_oblique, 'nm', 2)
show('Lateral fraction left by that blur', lateral_oblique)
show('Reflected amplitude (magnitude)', abs(reflection), '', 2)
show('Initial fringe modulation', contrast0)
show('Blur for absolute modulation 0.1', sigma_absolute, 'nm', 2)
show('Lateral fraction at that blur', retained(sigma_absolute, pitch))
show('Time-integrated fringe fraction', integrated(target))
show('Time-integrated lateral fraction', integrated(lateral))
show('Initial acid modulation, quencher case', start_mod, '', 2)
show('Base / mean initial acid', base, '', 2)
show('Final modulation without base', target * start_mod)
show('Final modulation with base', quenched)
show('Film that fits the fringes', fitting_film, 'nm', 2)
show('Peak-to-valley ratio, fitting film', fit_ratio)
show('Film that does not fit', film, 'nm', 1)
show('Peak-to-valley ratio, that film', film_ratio)
show('Shift on doubling the mesh', mesh_shift, '', 6)
show('Deviation at substrate / initial amplitude', film_profile[0])
show('Deviation at mid-film / initial amplitude', film_profile[200])
show('Deviation at top / initial amplitude', film_profile[-1])
show('Absorption coefficient', absorption * 1e3, '1/um', 2)
show('Dose drop in 100 nm, normal incidence, no reflection', dose_drop)
show('Bake temperature', bake_celsius, 'deg C', 0)
show('Activation energy', activation, 'eV', 2)
show('Diffusivity factor for +1 K', growth)
show('Blur for +1 K', hot_sigma, 'nm', 2)
show('Fringe fraction for +1 K', retained(hot_sigma, fringe))
show('Lateral fraction for +1 K', retained(hot_sigma, pitch))
print('all good')
```

Output:

```
Vacuum wavelength: 193.0 nm
Resist index: 1.70
Lateral pitch: 80.0 nm
Normal-incidence fringe period P: 56.76 nm
Blur sigma, formula: 19.39 nm
Blur sigma, root search: 19.39 nm
Ratio sigma/P: 0.3415
Squared ratio (P/pitch)^2: 0.5035
Lateral fraction retained, formula: 0.3137
Lateral fraction retained, quadrature: 0.3137
Bake time: 60 s
Acid diffusivity: 3.132 nm^2/s
Two-beam sine of angle in resist: 0.7096
Two-beam cosine of angle in resist: 0.7046
Two-beam numerical aperture needed: 1.206
On-axis numerical aperture, mask period = pitch: 2.413
Two-beam depth period: 80.56 nm
Two-beam depth fringe retained: 0.3188
Two-beam mixed term retained: 0.1000
Blur for 0.1 of two-beam depth fringe: 27.51 nm
Lateral fraction left by that blur: 0.0968
Reflected amplitude (magnitude): 0.30
Initial fringe modulation: 0.5505
Blur for absolute modulation 0.1: 16.69 nm
Lateral fraction at that blur: 0.4237
Time-integrated fringe fraction: 0.3909
Time-integrated lateral fraction: 0.5920
Initial acid modulation, quencher case: 0.30
Base / mean initial acid: 0.20
Final modulation without base: 0.0300
Final modulation with base: 0.0375
Film that fits the fringes: 113.53 nm
Peak-to-valley ratio, fitting film: 0.1000
Film that does not fit: 100.0 nm
Peak-to-valley ratio, that film: 0.2845
Shift on doubling the mesh: -0.000014
Deviation at substrate / initial amplitude: -0.1901
Deviation at mid-film / initial amplitude: -0.1594
Deviation at top / initial amplitude: 0.3789
Absorption coefficient: 1.50 1/um
Dose drop in 100 nm, normal incidence, no reflection: 0.1393
Bake temperature: 110 deg C
Activation energy: 1.00 eV
Diffusivity factor for +1 K: 1.0820
Blur for +1 K: 20.17 nm
Fringe fraction for +1 K: 0.0828
Lateral fraction for +1 K: 0.2852
all good
```
